**Local and global roughness exponents of a growing edge**

The program tests linear surface-diffusion growth, $\partial_t h=-K\partial_x^4h+\eta$, with nonconserved noise of strength $2D$. Here $h$ is the edge position, $w$ its rms width, $G(r)$ the mean-square height difference over distance $r$, $L$ the length of a periodic line and $\xi=(2Kt)^{1/4}$ the correlation length. It asserts that a direct stochastic simulation agrees with the predicted spectrum, width and height difference to within 12 to 15%, about four times the statistical error. It also asserts the saturated formulas against diagonalized difference operators, and the growth formulas against numerical integration over wave number. The output shows a global exponent of 1.500 from the growth of $w$ with $\xi$, while the slope of $\sqrt{G}$ between 0.2 and 0.4 nm is 0.998. Control spectra with global exponents 0.5, 1.5 and 2.5 give local exponents of 0.496, 0.992 and 1.000. For a model platinum sidewall the program also prints the effects of thermal noise, pulsed deposition, nucleus size, wall height and slope-dependent growth.

## Check in Python

```python
"""
Result under test: an edge h(x,t) growing by
    dh/dt = -K d^4h/dx^4 + noise,  <noise noise'> = 2 D delta(x-x') delta(t-t')
has global roughness exponent 3/2, but the short-distance log-log slope of
sqrt(G), G(r) = <[h(x+r)-h(x)]^2>, is 1.
Symbols: K smoothing coefficient (nm^4/s), D noise strength (nm^3/s),
S(k,t) height spectrum, w rms width, xi = (2 K t)^(1/4) correlation length,
L length of a periodic line, s2 mean-square slope.
Example: sidewall of a thin metal line growing sideways in deposition cycles.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import trapezoid, quad
from scipy.special import gamma

rng = np.random.default_rng(12345)

# ---------- example parameters (rough, round values) ----------
wall_height = 20.0        # nm
nucleus_volume = 30.0     # nm^3
growth_per_cycle = 0.05   # nm
cycle_time = 5.0          # s
cycles = 400
K = 200.0                 # nm^4/s
temperature = 523.15      # K
surface_energy = 2.0      # J/m^2
speed = growth_per_cycle / cycle_time
D = nucleus_volume * speed / (2 * wall_height)
t_end = cycles * cycle_time
t_early = t_end / 4


def close(a, b, tol):
    return abs(a - b) <= tol * abs(b)


def spectrum(k, t, noise=D, smooth=K):
    x = np.maximum(2 * smooth * k**4 * t, 1e-14)
    return 2 * noise * t * (-np.expm1(-x) / x)


# ---------- noise strength from counting random arrivals ----------
bin_x, bin_t = 10.0, 100.0
mean_count = speed * wall_height * bin_x * bin_t / nucleus_volume
rise = rng.poisson(mean_count, 400000) * nucleus_volume / (wall_height * bin_x)
assert close(rise.var(), 2 * D * bin_t / bin_x, 0.02)

# ---------- direct real-space simulation, lattice units K = D = dx = 1 ----------
sites, samples, dt, sim_time = 32, 1500, 0.05, 200.0
eye = np.eye(sites)
lap = np.roll(eye, 1, axis=0) + np.roll(eye, -1, axis=0) - 2 * eye
step = eye - dt * lap @ lap
h = np.zeros((sites, samples))
for _ in range(int(round(sim_time / dt))):
    h = step @ h + np.sqrt(2 * dt) * rng.standard_normal((sites, samples))
h -= h.mean(axis=0)
modes = 2 * np.pi * np.arange(1, sites // 2) / sites
S_ring = spectrum(modes, sim_time, 1.0, 1.0)
S_sim = np.mean(np.abs(np.fft.fft(h, axis=0))**2, axis=1) / sites
w2_sim, w2_sum = np.mean(h**2), 2 * S_ring.sum() / sites
G_sim = np.mean((np.roll(h, -4, axis=0) - h)**2)
G_sum = 4 * np.sum(S_ring * (1 - np.cos(4 * modes))) / sites
# statistical error is about 3 percent; tolerances are about four times that
assert close(S_sim[1], S_ring[0], 0.13)
assert close(S_sim[2], S_ring[1], 0.15)
assert close(w2_sim, w2_sum, 0.12)
assert close(G_sim, G_sum, 0.12)

# ---------- infinite line: quadrature over wave number ----------
k_max = 20.0
k = np.linspace(0.0, k_max, 200001)


def xi(t):
    return (2 * K * t)**0.25


def width2(t):
    return trapezoid(spectrum(k, t), k) / np.pi


def slope2(t, q=0.0):
    # beyond k_max the spectrum is D/(K k^4); its tail is added
    S = spectrum(np.sqrt(k**2 + q**2), t)
    return (trapezoid(k**2 * S, k) + D / (K * k_max)) / np.pi


def G_line(r, t):
    return 2 / np.pi * trapezoid(spectrum(k, t) * (1 - np.cos(k * r)), k)


def G2_line(r, t):
    return 4 / np.pi * trapezoid(spectrum(k, t) * (1 - np.cos(k * r))**2, k)


def slope2_formula(t):
    return D * gamma(0.75) * xi(t) / (np.pi * K)


for t in (t_early, t_end):
    assert close(width2(t), D * gamma(0.25) * xi(t)**3 / (3 * np.pi * K), 1e-5)
    assert close(slope2(t), slope2_formula(t), 1e-5)
    r = 3.0
    series = (slope2_formula(t) * r**2 - D * r**3 / (6 * K)
              + D * gamma(1.25) * r**4 / (12 * np.pi * K * xi(t)))
    assert close(G_line(r, t), series, 1e-5)
    second = D / K * (2 * r**3 / 3 - gamma(1.25) * r**4 / (np.pi * xi(t)))
    assert close(G2_line(r, t), second, 2e-4)
    assert close(G2_line(r, t), 4 * G_line(r, t) - G_line(2 * r, t), 1e-6)
assert close(G_line(600.0, t_end), 2 * width2(t_end), 1e-3)
alpha_time = (0.5 * np.log(width2(t_end) / width2(t_early))
              / np.log(xi(t_end) / xi(t_early)))
assert abs(alpha_time - 1.5) < 1e-4
r_tiny = 0.2
local_tiny = 0.5 * np.log2(G_line(2 * r_tiny, t_end) / G_line(r_tiny, t_end))
assert abs(local_tiny - 1) < 0.005

# ---------- saturated periodic lines: diagonalized difference operators ----------
dx = 0.25


def ring_covariance(length, power, strength):
    """Stationary covariance with spectrum strength / k^(2 power)."""
    n = int(round(length / dx))
    one = np.eye(n)
    minus_lap = (2 * one - np.roll(one, 1, axis=0)
                 - np.roll(one, -1, axis=0)) / dx**2
    lam, vec = np.linalg.eigh(minus_lap)
    lam, vec = lam[1:], vec[:, 1:]      # drop the uniform shift
    return strength / dx * (vec / lam**power) @ vec.T


def G_ring(C, r):
    return 2 * (C[0, 0] - C[0, int(round(r / dx))])


r_fix = 5.0
ring_rows = []
for L in (25.0, 50.0, 100.0):
    C = ring_covariance(L, 2, D / K)
    m = int(round(r_fix / dx))
    pick = np.zeros(len(C))
    pick[[0, m, 2 * m]] = 1, -2, 1
    assert close(C[0, 0], D * L**3 / (720 * K), 2e-3)
    assert close(G_ring(C, r_fix),
                 D * r_fix**2 * (L - r_fix)**2 / (12 * K * L), 3e-3)
    assert close(pick @ C @ pick,
                 D * r_fix**3 * (2 * L - 3 * r_fix) / (3 * K * L), 4e-3)
    ring_rows.append((L, np.sqrt(C[0, 0]), np.sqrt(G_ring(C, r_fix))))
S_from_C = dx * np.fft.fft(C[0]).real
alpha_spectrum = (np.log2(S_from_C[2] / S_from_C[4]) - 1) / 2
assert abs(alpha_spectrum - 1.5) < 0.01

control_rows = []
for power in (1, 2, 3):
    alpha = power - 0.5
    small = ring_covariance(50.0, power, 1.0)
    large = ring_covariance(100.0, power, 1.0)
    global_exp = 0.5 * np.log2(large[0, 0] / small[0, 0])
    local_exp = 0.5 * np.log2(G_ring(large, 1.0) / G_ring(large, 0.5))
    assert abs(global_exp - alpha) < 0.005
    assert abs(local_exp - min(alpha, 1.0)) < 0.02
    control_rows.append((alpha, global_exp, local_exp))

# ---------- sizes of neglected effects ----------
kT = const.k * temperature / const.e                  # eV
gamma_eV = surface_energy / const.e * 1e-18           # eV/nm^2
thermal = kT / (gamma_eV * wall_height)               # nm
C_th = ring_covariance(100.0, 1, thermal)
assert close(G_ring(C_th, 5.0), thermal * 5.0 * 95.0 / 100.0, 1e-6)
s2 = slope2(t_end)
w = np.sqrt(width2(t_end))
G4, G8 = G_line(4.0, t_end), G_line(8.0, t_end)
read_first = 0.5 * np.log2(G8 / G4)
read_thermal = 0.5 * np.log2((G8 + 8 * thermal) / (G4 + 4 * thermal))
read_second = 0.5 * np.log2(G2_line(8.0, t_end) / G2_line(4.0, t_end))

# deposition in pulses, edge seen just before the next pulse
x = np.maximum(2 * K * k**4 * cycle_time, 1e-14)
S_pulsed = (2 * D * cycle_time * np.exp(-x)
            * np.expm1(-cycles * x) / np.expm1(-x))
s2_pulsed = trapezoid(k**2 * S_pulsed, k) / np.pi
n = np.arange(1, cycles + 1)
assert close(s2_pulsed, D * cycle_time * gamma(0.75) / (2 * np.pi)
             * np.sum((2 * K * n * cycle_time)**-0.75), 1e-5)
w_pulsed = np.sqrt(trapezoid(S_pulsed, k) / np.pi)

nucleus_size = nucleus_volume**(1 / 3)
short = k >= np.pi / nucleus_size
s2_short = (trapezoid(k[short]**2 * spectrum(k[short], t_end), k[short])
            + D / (K * k_max)) / np.pi

# modes across the wall, half wavelength down to about the nucleus size
last_mode = int(wall_height / nucleus_size)
q_wall = np.pi * np.arange(1, last_mode + 1) / wall_height
w2_wall = sum(trapezoid(spectrum(np.sqrt(k**2 + q**2), t_end), k) / np.pi
              for q in q_wall)
s2_wall = sum(slope2(t_end, q) for q in q_wall)

extra_growth = quad(lambda t: 0.5 * speed * slope2_formula(t), 0, t_end)[0]
assert close(extra_growth, 0.4 * speed * t_end * s2, 1e-4)

# ---------- printed numbers ----------
print(f"wall height {wall_height:.0f} nm, nucleus volume {nucleus_volume:.0f} nm^3")
print(f"growth {growth_per_cycle} nm/cycle, cycle {cycle_time:.0f} s, {cycles} cycles")
print(f"mean growth speed v = {speed:.3f} nm/s")
print(f"K = {K:.0f} nm^4/s, D = {D:.4f} nm^3/s, D/K = {D/K:.3e} 1/nm")
print(f"temperature {temperature:.2f} K, surface energy {surface_energy} J/m^2")
print(f"simulated / predicted width^2 (lattice units): {w2_sim:.2f} / {w2_sum:.2f}")
print(f"simulated / predicted G at 4 sites: {G_sim:.2f} / {G_sum:.2f}")
for t in (t_early, t_end):
    print(f"t = {t:.0f} s, thickness {speed*t:.0f} nm: xi = {xi(t):.2f} nm, "
          f"w = {np.sqrt(width2(t)):.4f} nm")
    print(f"   rms slope {np.sqrt(slope2(t)):.5f}, "
          f"sqrt G(4 nm) = {np.sqrt(G_line(4.0, t)):.5f} nm")
print(f"at end: sqrt G(8 nm) = {np.sqrt(G8):.5f} nm")
print(f"at end: sqrt G(600 nm) = {np.sqrt(G_line(600.0, t_end)):.4f} nm")
print(f"local exponent between 0.2 and 0.4 nm (ideal model): {local_tiny:.4f}")
print(f"exponent read from sqrt G, 4 to 8 nm: {read_first:.3f}")
print(f"exponent read from second differences, 4 to 8 nm: {read_second:.3f}")
print(f"exponent from w against xi, early to end: {alpha_time:.4f}")
for L, w_L, g_L in ring_rows:
    tau = 1 / (2 * K * (2 * np.pi / L)**4)
    print(f"saturated L = {L:.0f} nm: w = {w_L:.5f} nm, "
          f"sqrt G(5 nm) = {g_L:.5f} nm, slowest time {tau:.3g} s")
print(f"exponent from saturated spectrum, L = 100 nm: {alpha_spectrum:.4f}")
w50, w100 = ring_rows[1][1], ring_rows[2][1]
print(f"true w(100 nm)/w(50 nm) = {w100/w50:.3f}")
print(f"w(100 nm) guessed from w(50 nm) with exponent 1: {2*w50:.5f} nm")
for alpha, ge, le in control_rows:
    print(f"control alpha {alpha}: global {ge:.3f}, local (0.5 to 1 nm) {le:.3f}")
print(f"thermal length kT/(gamma H) = {thermal:.3e} nm")
print(f"thermal and growth parts of G equal near r = {thermal/s2:.3f} nm")
print(f"thermal part over growth part of G at 4 nm: {100*4*thermal/G4:.1f} %")
print(f"exponent read from sqrt G with thermal part, 4 to 8 nm: {read_thermal:.3f}")
print(f"pulsed growth changes slope^2 by {100*(s2_pulsed/s2-1):.1f} %")
print(f"pulsed growth changes w by {100*(w_pulsed/w-1):.2f} %")
print(f"nucleus size {nucleus_size:.2f} nm; slope^2 share from wavelengths")
print(f"   below twice that size: {100*s2_short/s2:.1f} %")
print(f"single-height reading, {last_mode} wall modes: adds {100*w2_wall/w**2:.2f} % to w^2")
print(f"   and {100*s2_wall/s2:.1f} % to slope^2")
print(f"extra advance from slope-dependent growth: {extra_growth:.5f} nm")
print(f"   as a share of w: {100*extra_growth/w:.2f} %")
print(f"competing second-derivative coefficient K/xi^2 = {K/xi(t_end)**2:.3f} nm^2/s")
print("every check passed")
```

Printed output:

```
wall height 20 nm, nucleus volume 30 nm^3
growth 0.05 nm/cycle, cycle 5 s, 400 cycles
mean growth speed v = 0.010 nm/s
K = 200 nm^4/s, D = 0.0075 nm^3/s, D/K = 3.750e-05 1/nm
temperature 523.15 K, surface energy 2.0 J/m^2
simulated / predicted width^2 (lattice units): 22.09 / 22.30
simulated / predicted G at 4 sites: 19.36 / 19.07
t = 500 s, thickness 5 nm: xi = 21.15 nm, w = 0.3694 nm
   rms slope 0.01759, sqrt G(4 nm) = 0.06753 nm
t = 2000 s, thickness 20 nm: xi = 29.91 nm, w = 0.6212 nm
   rms slope 0.02092, sqrt G(4 nm) = 0.08128 nm
at end: sqrt G(8 nm) = 0.15786 nm
at end: sqrt G(600 nm) = 0.8785 nm
local exponent between 0.2 and 0.4 nm (ideal model): 0.9980
exponent read from sqrt G, 4 to 8 nm: 0.958
exponent read from second differences, 4 to 8 nm: 1.455
exponent from w against xi, early to end: 1.5000
saturated L = 25 nm: w = 0.02854 nm, sqrt G(5 nm) = 0.03538 nm, slowest time 0.627 s
saturated L = 50 nm: w = 0.08070 nm, sqrt G(5 nm) = 0.05627 nm, slowest time 10 s
saturated L = 100 nm: w = 0.22822 nm, sqrt G(5 nm) = 0.08398 nm, slowest time 160 s
exponent from saturated spectrum, L = 100 nm: 1.4996
true w(100 nm)/w(50 nm) = 2.828
w(100 nm) guessed from w(50 nm) with exponent 1: 0.16139 nm
control alpha 0.5: global 0.500, local (0.5 to 1 nm) 0.496
control alpha 1.5: global 1.500, local (0.5 to 1 nm) 0.992
control alpha 2.5: global 2.500, local (0.5 to 1 nm) 1.000
thermal length kT/(gamma H) = 1.806e-04 nm
thermal and growth parts of G equal near r = 0.413 nm
thermal part over growth part of G at 4 nm: 10.9 %
exponent read from sqrt G with thermal part, 4 to 8 nm: 0.923
pulsed growth changes slope^2 by -19.2 %
pulsed growth changes w by -0.29 %
nucleus size 3.11 nm; slope^2 share from wavelengths
   below twice that size: 2.7 %
single-height reading, 6 wall modes: adds 0.75 % to w^2
   and 33.4 % to slope^2
extra advance from slope-dependent growth: 0.00350 nm
   as a share of w: 0.56 %
competing second-derivative coefficient K/xi^2 = 0.224 nm^2/s
every check passed
```
